\section*{Stress amplification and gain of the piezoelectronic transistor}

A piezoelectronic transistor turns a gate voltage into a displacement, the displacement into pressure, and the pressure into a change of resistance. This guide derives the pressure, the voltage swing per decade of current and the voltage gain. At each \textbf{Predict} mark, stop and write down your answer before reading on.

\section{Premises and conventions}

A rigid yoke holds two elements in a mechanical series stack, separated by a rigid conducting plate.

\begin{itemize}
\item The piezoelectric actuator (PE) has length $L$ and area $A$. It sits between the gate electrode and the plate.
\item The piezoresistive channel (PR) is a film of thickness $l$ and area $a$. It sits between the plate and a sense electrode fixed to the yoke.
\item The plate is the common electrode, at zero potential. The gate voltage is $V\ge 0$.
\end{itemize}

The further premises are these.

\begin{enumerate}
\item The response is quasi-static and linear, with small strains. Both elements are free of stress at $V=0$.
\item The actuator is homogeneous, insulating and free of space charge, so its field is $V/L$. Its sides are free and its end faces transmit no shear, so its stress is uniaxial. $Y_{PE}$ is its Young's modulus along the axis at constant field.
\item The film is uniformly compressed along its normal and has no lateral strain. $Y_{PR}$ denotes the ratio of normal stress to normal strain under this constraint.
\item The polarity is chosen so that positive $V$ lengthens the actuator, with $d_{33}>0$.
\end{enumerate}

Pressures are positive in compression: $p$ in the film and $p_{PE}$ in the actuator. The displacement $u$ of the plate is positive towards the film.

\section{From voltage to pressure}

With tensile stress $\sigma_3$ counted positive, the axial strain of the actuator is
\begin{equation}
\varepsilon_3=\frac{\sigma_3}{Y_{PE}}+d_{33}\frac{V}{L}.
\end{equation}
Here $\sigma_3=-p_{PE}$, and the elongation is $u=L\varepsilon_3$. Therefore
\begin{equation}
u=d_{33}V-\frac{L}{Y_{PE}}\,p_{PE}.
\label{eq:pe}
\end{equation}
The first term is the free stroke. The second is the part of the stroke lost to the actuator's own compression.

\textbf{Predict.} The yoke is rigid. By how much does the film shorten, and what pressure does this produce?

The total length of the stack is fixed, so the film shortens by the same $u$. Its compressive strain is $u/l$, which gives
\begin{equation}
p=Y_{PR}\frac{u}{l},\qquad\text{or}\qquad u=\frac{l}{Y_{PR}}\,p.
\label{eq:pr}
\end{equation}

\textbf{Predict.} Two relations now connect three unknowns, $u$, $p$ and $p_{PE}$. Which law supplies the third?

The plate is in equilibrium, so the forces on its two faces balance:
\begin{equation}
a\,p=A\,p_{PE},\qquad p_{PE}=\frac{a}{A}\,p.
\label{eq:force}
\end{equation}
When $A>a$, the pressure in the film exceeds that in the actuator by the factor $A/a$. Inserting \eqref{eq:pr} and \eqref{eq:force} into \eqref{eq:pe} gives
\begin{equation}
\frac{l}{Y_{PR}}\,p=d_{33}V-\frac{a}{A}\frac{L}{Y_{PE}}\,p.
\end{equation}
Collecting the terms in $p$ yields the transduction law
\begin{equation}
\boxed{\,p=\frac{d_{33}V}{\Lambda},\qquad
\Lambda=\frac{l}{Y_{PR}}+\frac{a}{A}\frac{L}{Y_{PE}}\,}
\label{eq:p}
\end{equation}
The quantity $\Lambda$ is a displacement per unit of film pressure. Its two terms are the displacements taken up by the film and by the actuator.

\subsection*{A check by a second route}

Define the stiffnesses $k_{PR}=aY_{PR}/l$ and $k_{PE}=AY_{PE}/L$. At fixed $V$, consider the function
\begin{equation}
\Phi(u)=\tfrac12k_{PR}u^2+\tfrac12k_{PE}\,(d_{33}V-u)^2 .
\end{equation}
Its derivative, $k_{PR}u-k_{PE}(d_{33}V-u)$, is the force of the film minus the force of the actuator. Equilibrium is therefore the stationary point of $\Phi$, and the positive second derivative $k_{PR}+k_{PE}$ makes it a minimum:
\begin{equation}
u=\frac{k_{PE}}{k_{PR}+k_{PE}}\,d_{33}V.
\end{equation}
Multiplying by $Y_{PR}/l=k_{PR}/a$ gives
\begin{equation}
p=\frac{d_{33}V}{a\,(1/k_{PR}+1/k_{PE})},
\end{equation}
which is \eqref{eq:p}, because $a/k_{PR}=l/Y_{PR}$ and $a/k_{PE}=aL/(AY_{PE})$.

\section{How much is the stress amplified?}

A useful reference is the blocked pressure $p_b$, which the actuator would develop if the plate could not move. Setting $u=0$ in \eqref{eq:pe} gives
\begin{equation}
p_b=\frac{Y_{PE}\,d_{33}V}{L}.
\end{equation}
Dividing \eqref{eq:p} by $p_b$ gives the stress amplification
\begin{equation}
\Gamma=\frac{p}{p_b}=\frac{A}{a}\,\frac{k_{PR}}{k_{PR}+k_{PE}}.
\label{eq:gamma}
\end{equation}
The area ratio is thus multiplied by a stiffness fraction smaller than one.

\textbf{Predict.} Let the film area $a$ shrink at fixed $A$, $L$ and $l$. Does the pressure grow without limit?

It does not. Reducing $a$ lowers the second term of $\Lambda$ but leaves the first unchanged. The pressure rises towards
\begin{equation}
\lim_{a\to0}p=\frac{Y_{PR}\,d_{33}V}{l}.
\label{eq:ceiling}
\end{equation}
In this limit the actuator delivers its full free stroke $d_{33}V$ to the film. A further increase of pressure at the same voltage then needs a thinner film, a stiffer film or a larger $d_{33}$.

\section{From pressure to resistance}

The channel is taken as an undoped semiconductor whose gap falls linearly with pressure:
\begin{equation}
E_g(p)=E_{g0}-\gamma p,\qquad \gamma>0.
\end{equation}
With Boltzmann statistics the electron and hole densities satisfy $np=N_cN_v\exp(-E_g/kT)$, where the $p$ in this product denotes the hole density. Neutrality makes the two densities equal, so each is
\begin{equation}
n_i=\sqrt{N_cN_v}\,\exp\!\left(-\frac{E_g}{2kT}\right).
\end{equation}
Let the contacts be ohmic with no resistance of their own. Let the mobilities, $N_c$, $N_v$ and the geometrical factor in the resistance be independent of pressure. The resistance is then proportional to $1/n_i$:
\begin{equation}
R=R_0\exp\!\left(-\frac{\gamma p}{2kT}\right),
\end{equation}
where $R_0$ is the resistance at zero pressure.

\textbf{Predict.} What pressure lowers $R$ by one decade?

Taking the decimal logarithm gives
\begin{equation}
\log_{10}R=\log_{10}R_0-\frac{p}{p_0},\qquad
p_0=\frac{2\ln(10)\,kT}{\gamma}.
\label{eq:p0}
\end{equation}
So $p_0$ is the pressure per decade. The factor 2 comes from the square root in $n_i$.

\section{The swing}

The swing $S$ is the gate voltage per decade of current at a fixed read voltage across the film. Since $I\propto1/R$,
\begin{equation}
\frac{1}{S}=\frac{d\log_{10}I}{dV}=\frac{1}{p_0}\frac{dp}{dV}.
\end{equation}
Equation \eqref{eq:p} gives $dp/dV=d_{33}/\Lambda$. Hence
\begin{equation}
\boxed{\,S=\frac{p_0\Lambda}{d_{33}}
=\frac{p_0}{d_{33}}\left(\frac{l}{Y_{PR}}+\frac{aL}{AY_{PE}}\right)}
\label{eq:swing}
\end{equation}

\subsection*{What happens to the thermal limit?}

For comparison, take a switch whose current is activated over a barrier, $I\propto\exp(q\psi/kT)$, where the gate moves the potential $\psi$ with $0<d\psi/dV\le1$. Its swing is
\begin{equation}
S_{b}=\frac{\ln(10)\,kT/q}{d\psi/dV}\ \ge\ S_{th},\qquad S_{th}=\ln(10)\,\frac{kT}{q}.
\end{equation}

\textbf{Predict.} Write \eqref{eq:swing} in the same form. What replaces $d\psi/dV$, and is it restricted to values up to one?

Inserting $p_0$ from \eqref{eq:p0} gives
\begin{equation}
S=\frac{S_{th}}{m},\qquad m=\frac{\gamma\,d_{33}}{2q\Lambda}.
\label{eq:m}
\end{equation}
The number $m$ is half the gap reduction per volt of gate voltage, divided by $q$. It depends on material constants and on the geometry, and no premise confines it to values up to one. The condition for a swing below $S_{th}$ is $m>1$.

The model in fact sets no positive lower bound on $S$. Choose any target $S^*>0$ and keep $p_0$, $d_{33}$, $L$ and the moduli fixed. Then take
\begin{equation}
l<\frac{S^*d_{33}Y_{PR}}{2p_0},\qquad
\frac{a}{A}<\frac{S^*d_{33}Y_{PE}}{2p_0L}.
\end{equation}
Each term of \eqref{eq:swing} is then smaller than $S^*/2$, so $S<S^*$. This argument treats $l$ as continuously variable and keeps the linear laws.

Temperature has not left the formula. If $\gamma$, $d_{33}$ and $\Lambda$ do not depend on temperature, $S$ is proportional to $T$ through $p_0$. What has been removed is the restriction on the lever $m$.

\section{Voltage gain}

Connect the sense electrode through a load resistor $R_L$ to a supply $V_{DD}$, and take the output at the sense electrode. The output drives no current, and the film remains ohmic at each pressure. With $x=R/R_L$,
\begin{equation}
V_{out}=V_{DD}\frac{x}{1+x}.
\end{equation}
By the definition of the swing, $dx/dV=-x\ln(10)/S$. The chain rule gives
\begin{equation}
\frac{dV_{out}}{dV}=-\frac{V_{DD}\ln(10)}{S}\,\frac{x}{(1+x)^2}.
\end{equation}

\textbf{Predict.} At which ratio $x$ is the magnitude largest?

The identity
\begin{equation}
\frac{x}{(1+x)^2}=\frac14-\frac{(1-x)^2}{4(1+x)^2}
\end{equation}
shows that the maximum is $1/4$, at $x=1$. The stage inverts, and its largest gain has the magnitude
\begin{equation}
\boxed{\,G=\frac{V_{DD}\ln(10)}{4S}\,}
\label{eq:gain}
\end{equation}
An input step equal to $V_{DD}$ changes the resistance by the factor
\begin{equation}
10^{V_{DD}/S}=e^{4G}.
\end{equation}
Gain above one therefore requires this factor to exceed $e^4=54.6$. This condition contains neither $S_{th}$ nor the area ratio separately; both act through $S$.

\section{Numerical illustration: AlScN on MoS$_2$}

Consider a model device at $T=300$ K with an AlScN actuator and a 2H-MoS$_2$ film whose $c$ axis lies along the stack. Bulk values are applied to the film and taken to hold at this temperature.

\textbf{Film.} The compiled lattice constant is $c=12.294$ \AA\ (arXiv:1605.07067). The 2H cell contains two layers, so each layer is assigned the thickness $c/2$. An assumed film of 4 layers has $l=2.46$ nm. For a hexagonal crystal without lateral strain, the normal stress is $C_{33}$ times the normal strain. Hence $Y_{PR}=C_{33}=52$ GPa (Enrique Guerrero 2021). The gap at zero pressure is $E_{g0}=1.23$ eV (Li 2013), and its assumed pressure coefficient is $\gamma=80$ meV/GPa.

\textbf{Actuator.} The assumed parameters are $d_{33}=25$ pm/V, $Y_{PE}=200$ GPa and $L=100$ nm. The cross-sections are assumed square, with sides of 100 nm for the actuator and 20 nm for the film, so $A/a=25.0$.

\textbf{Predict.} Which element takes up more of the free stroke, the thin film or the long actuator?

The two terms of $\Lambda$ answer the question:
\begin{align}
\frac{l}{Y_{PR}}&=0.0473\ \mathrm{nm/GPa},\\
\frac{a}{A}\frac{L}{Y_{PE}}&=0.0200\ \mathrm{nm/GPa}.
\end{align}
The film takes up more, and $\Lambda=0.0673$ nm/GPa. At $V=5$ V, equation \eqref{eq:p} gives
\begin{equation}
p=1.86\ \mathrm{GPa}.
\end{equation}
The blocked pressure is $p_b=0.250$ GPa, so the stress amplification is $\Gamma=7.43$. It is smaller than the area ratio, as \eqref{eq:gamma} requires.

The gap falls by 149 meV and leaves 1.08 eV, which is 41.8 times $kT$. With $N_c=N_v$ assumed, the Fermi level lies at midgap, more than $10\,kT$ from either band edge, which supports the use of Boltzmann statistics.

The pressure per decade is $p_0=1.49$ GPa. Equation \eqref{eq:swing} then gives
\begin{equation}
S=4.01\ \mathrm{V\ per\ decade}.
\end{equation}

\textbf{Predict.} Is this model device a steep-slope switch?

It is not. The thermal reference is $S_{th}=59.5$ mV per decade, and the lever is $m=0.0149$, below one. Even in the limit $a/A\to0$ the swing would be 2.81 V per decade, still above $S_{th}$. With all other parameters unchanged, reaching $S_{th}$ would require $d_{33}=1.68$ nm/V, or 67.3 times the assumed coefficient. The absence of a lower bound in the general formula does not make every set of parameters steep.

For an inverter with $V_{DD}=5$ V, an input step of the same size changes the resistance by a factor of 17.7. This is less than $e^4$, and \eqref{eq:gain} gives $G=0.719$, below one. Within the ohmic model, unit gain requires $V_{DD}=4S/\ln(10)=6.96$ V.